# Linear spin-orbit terms at the zone centre of polar hafnia: test program

```python
"""
Result under test: for a spin doublet at the zone centre of a nonmagnetic
crystal with point group mm2 (polar axis z), the complete linear Hamiltonian is
    H1 = ax*kx*sigma_y + ay*ky*sigma_x .
k: wavevector (1/nm); ax, ay: real coefficients (eV nm); sigma: pseudospin
with axes tied to the true spin. The mirrors Mx and My reverse x and y.
An explicit plane-wave crystal with space group Pca2_1 tests the result.
Its potential is a symmetry model, not the electronic structure of hafnia.
The small plane-wave basis is part of the model. It keeps both glides, but
the sizes and relative sign of the coefficients depend on the basis size.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import minimize

pauli = [np.eye(2, dtype=complex),
         np.array([[0, 1], [1, 0]], dtype=complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], dtype=complex)]
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2

# ---- Allowed terms from the general form sum c[i,mu] k_i sigma_mu ----


def spin_action(matrix, conjugate=False):
    """Action of a symmetry on the four Pauli matrices."""
    action = np.zeros((4, 4))
    for col, s in enumerate(pauli):
        image = matrix @ (s.conj() if conjugate else s) @ matrix.conj().T
        for row, basis in enumerate(pauli):
            action[row, col] = np.trace(basis @ image).real / 2
    return action


mirror_x = np.diag([-1.0, 1.0, 1.0])
mirror_y = np.diag([1.0, -1.0, 1.0])
expected = np.zeros((12, 12))
for index in (0 * 4 + 2, 1 * 4 + 1):       # kx sigma_y and ky sigma_x
    expected[index, index] = 1
expected_no_time = expected.copy()
expected_no_time[2 * 4, 2 * 4] = 1         # kz times identity
for chi_x, chi_y in itertools.product((1, -1), repeat=2):
    sx = spin_action(-1j * chi_x * pauli[1])
    sy = spin_action(-1j * chi_y * pauli[2])
    mirrors = np.vstack([np.kron(mirror_x, sx) - np.eye(12),
                         np.kron(mirror_y, sy) - np.eye(12)])
    time = np.kron(-np.eye(3), spin_action(pauli[2], True)) - np.eye(12)
    space_mirrors = null_space(mirrors)
    space_full = null_space(np.vstack([mirrors, time]))
    assert np.allclose(space_mirrors @ space_mirrors.T, expected_no_time)
    assert np.allclose(space_full @ space_full.T, expected)
    constant_terms = null_space(np.vstack([sx - np.eye(4), sy - np.eye(4)]))
    assert np.allclose(constant_terms @ constant_terms.T,
                       np.diag([1, 0, 0, 0]))

# ---- Plane-wave crystal with space group Pca2_1 ----
edges = np.array([0.52, 0.50, 0.51])       # nm
nmax = 2
integers = np.array(list(itertools.product(range(-nmax, nmax + 1), repeat=3)))
gvec = 2 * np.pi * integers / edges
size = len(gvec)
species = [(-80.0, 0.06, (0.03, 0.27, 0.00)),   # depth eV, width nm, site
           (-40.0, 0.05, (0.36, 0.07, 0.12)),
           (-40.0, 0.05, (0.23, 0.54, 0.74))]
difference = integers[:, None, :] - integers[None, :, :]
q_squared = np.sum((2 * np.pi * difference / edges)**2, axis=2)
potential = np.zeros((size, size), dtype=complex)
for depth, width, (x, y, z) in species:
    orbit = [(x, y, z), (-x, -y, z + 0.5),
             (x + 0.5, -y, z), (-x + 0.5, y, z + 0.5)]
    factor = sum(np.exp(-2j * np.pi * (difference @ np.array(r)))
                 for r in orbit)
    potential += (depth * (2 * np.pi)**1.5 * width**3 / np.prod(edges)
                  * np.exp(-q_squared * width**2 / 2) * factor)
so_strength = 5e-4                         # nm^2, enlarged model value


def crystal(k, v=potential, strength=so_strength):
    """p^2/2m + V + strength * sigma.(grad V x p), p in units of hbar."""
    kk = gvec + np.asarray(k, dtype=float)
    cross = np.cross(kk[:, None, :], kk[None, :, :])
    h = np.kron(pauli[0], np.diag(kinetic * np.sum(kk**2, axis=1)) + v)
    for j in range(3):
        h = h + np.kron(pauli[j + 1], 1j * strength * v * cross[:, :, j])
    return h


def glide(mirror, shift):
    """Orbital action of a glide on zone-centre plane waves."""
    image = np.rint(integers @ mirror.T).astype(int)
    width = 2 * nmax + 1
    rows = (image + nmax) @ np.array([width**2, width, 1])
    matrix = np.zeros((size, size), dtype=complex)
    matrix[rows, np.arange(size)] = np.exp(-2j * np.pi
                                           * (image @ np.array(shift)))
    return matrix


glide_x = glide(mirror_x, (0.5, 0.0, 0.5))
glide_y = glide(mirror_y, (0.5, 0.0, 0.0))
h_zero = crystal((0, 0, 0))
for orbital, s in ((glide_x, pauli[1]), (glide_y, pauli[2])):
    full = np.kron(-1j * s, orbital)
    assert np.abs(full @ h_zero - h_zero @ full).max() < 1e-9


def linear_terms(v=potential, strength=so_strength, count=1):
    """Linear coefficients of the lowest doublets in this basis, in spin axes."""
    energy, states = np.linalg.eigh(crystal((0, 0, 0), v, strength))
    # The Hamiltonian is quadratic in k, so this difference is exact.
    slopes = [(crystal(e, v, strength) - crystal(-e, v, strength)) / 2
              for e in np.eye(3)]
    result = []
    for b in range(count):
        u = states[:, 2 * b:2 * b + 2]
        velocity = [u.conj().T @ d @ u for d in slopes]
        spin = [u.conj().T @ np.kron(s, np.eye(size)) @ u for s in pauli[1:]]
        overlap = np.array([[np.trace(p @ q).real / 2 for q in spin]
                            for p in spin])
        length = np.sqrt(np.diag(overlap))
        coeff = np.array([[np.trace(w @ s).real / 2 for s in spin]
                          for w in velocity]) / length
        scalar = np.array([np.trace(w).real / 2 for w in velocity])
        label = tuple(int(np.sign(np.trace(
            u.conj().T @ np.kron(np.eye(2), g) @ u).real))
            for g in (glide_x, glide_y))
        gap = energy[2 * b + 2] - energy[2 * b + 1]
        if b:
            gap = min(gap, energy[2 * b] - energy[2 * b - 1])
        result.append(dict(coeff=coeff, scalar=scalar, length=length,
                           overlap=overlap, label=label, gap=gap,
                           axes=[s / n for s, n in zip(spin, length)]))
    return result


bands = [b for b in linear_terms(count=12) if b["gap"] > 1e-3]
allowed = np.zeros((3, 3), dtype=bool)
allowed[0, 1] = allowed[1, 0] = True
largest_forbidden = 0.0
for band in bands:
    forbidden = max(np.abs(band["coeff"][~allowed]).max(),
                    np.abs(band["scalar"]).max())
    largest_forbidden = max(largest_forbidden, forbidden)
    off_diagonal = band["overlap"] - np.diag(np.diag(band["overlap"]))
    assert np.abs(off_diagonal).max() < 1e-8
assert largest_forbidden < 1e-8
labels = {b["label"] for b in bands}
assert len(labels) == 4                    # all sign pairs of mean glide values

lowest = linear_terms()[0]
cx, cy = lowest["coeff"][0, 1], lowest["coeff"][1, 0]
assert min(abs(cx), abs(cy)) > 1e-7
axes = lowest["axes"]
assert np.allclose(axes[0] @ axes[1], 1j * axes[2], atol=1e-7)


def crystal_splitting(k):
    e = np.linalg.eigvalsh(crystal(k))
    return e[1] - e[0]


k_test = np.array([0.006, 0.008, 0.005])
split_direct = crystal_splitting(k_test)
split_formula = 2 * np.hypot(cx * k_test[0], cy * k_test[1])
assert abs(split_direct / split_formula - 1) < 1e-3
split_polar = crystal_splitting((0, 0, 1.5))
split_side = crystal_splitting((1.5, 0, 0))
assert split_polar < 1e-9 and split_side > 1e-7

reversed_band = linear_terms(v=potential.conj())[0]
assert np.allclose(reversed_band["coeff"], -lowest["coeff"], atol=1e-10)
centred = linear_terms(v=potential.real.astype(complex))[0]
assert np.abs(centred["coeff"]).max() < 1e-9
no_so = linear_terms(strength=0.0)[0]
assert np.abs(no_so["coeff"]).max() < 1e-9

# ---- Valley example with rough hafnia-like scales ----
ax, ay, mass = 0.06, 0.05, 1.0             # eV nm, eV nm, units of m_e
rashba, dresselhaus = (ax - ay) / 2, (ax + ay) / 2


def spin_hamiltonian(k, a=ax, b=ay):
    return a * k[0] * pauli[2] + b * k[1] * pauli[1]


def lower_branch(k, mx=mass, my=mass):
    return (kinetic * (k[0]**2 / mx + k[1]**2 / my)
            + np.linalg.eigvalsh(spin_hamiltonian(k))[0])


def spin_vector(k, a=ax, b=ay, branch=0):
    state = np.linalg.eigh(spin_hamiltonian(k, a, b))[1][:, branch]
    return np.array([(state.conj() @ s @ state).real for s in pauli[1:]])


k_sample = np.array([0.5, 0.3])
rd_form = (rashba * (k_sample[0] * pauli[2] - k_sample[1] * pauli[1])
           + dresselhaus * (k_sample[0] * pauli[2] + k_sample[1] * pauli[1]))
assert np.allclose(rd_form, spin_hamiltonian(k_sample))
# A half-turn of pseudospin about x exchanges the two strengths.
turned = pauli[1] @ spin_hamiltonian(k_sample) @ pauli[1]
assert np.allclose(turned, spin_hamiltonian(k_sample, -ax, ay))

k_min, k_saddle = ax * mass / (2 * kinetic), ay * mass / (2 * kinetic)
e_min = -mass * ax**2 / (4 * kinetic)
e_saddle = -mass * ay**2 / (4 * kinetic)
options = dict(xatol=1e-9, fatol=1e-13, maxiter=2000)
found = minimize(lower_branch, (0.7, 0.2), method="Nelder-Mead",
                 options=options)
assert abs(found.fun - e_min) < 1e-9
assert np.allclose(np.abs(found.x), (k_min, 0), atol=1e-4)
heavy = minimize(lambda k: lower_branch(k, 1.0, 2.0), (0.3, 1.0),
                 method="Nelder-Mead", options=options)
assert abs(heavy.fun + 2.0 * ay**2 / (4 * kinetic)) < 1e-9
assert abs(heavy.x[0]) < 1e-4              # minima have moved to the y axis
step = 0.01
saddle_value = lower_branch((0, k_saddle))
assert abs(saddle_value - e_saddle) < 1e-12
assert lower_branch((step, k_saddle)) < saddle_value
assert lower_branch((0, k_saddle + step)) > saddle_value
assert lower_branch((0, k_saddle - step)) > saddle_value

spin_up_state = spin_vector(k_sample)
spin_down_state = spin_vector(k_sample, -ax, -ay)
field = np.array([ay * k_sample[1], ax * k_sample[0], 0])
assert np.allclose(spin_up_state, -field / np.linalg.norm(field))
assert np.allclose(spin_down_state, -spin_up_state)


def winding(a, b):
    turn = np.linspace(0, 2 * np.pi, 181)
    spins = np.array([spin_vector((np.cos(t), np.sin(t)), a, b, 1)
                      for t in turn])
    phase = np.unwrap(np.arctan2(spins[:, 1], spins[:, 0]))
    return int(round((phase[-1] - phase[0]) / (2 * np.pi)))


winding_same, winding_opposite = winding(ax, ay), winding(ax, -ay)
assert (winding_same, winding_opposite) == (-1, 1)
fixed = np.array([spin_vector((np.cos(t), np.sin(t)), ax, 0.0)
                  for t in (0.2, 1.1, 2.5)])
assert np.allclose(np.abs(fixed), [[0, 1, 0]] * 3)
sample_levels = np.linalg.eigvalsh(spin_hamiltonian(k_sample))
sample_split = sample_levels[1] - sample_levels[0]
assert np.isclose(sample_split, 2 * np.hypot(ax * k_sample[0],
                                             ay * k_sample[1]))

# ---- Sizes of neglected effects ----
temperature, mobility, density = 300.0, 10.0, 1e18  # K, cm2/Vs, cm^-3
thickness, electric_field = 10.0, 1.0               # nm, MV/cm
thermal = const.k * temperature / const.e
lifetime = mass * const.m_e * mobility * 1e-4 / const.e
broadening = const.hbar / lifetime / const.e
fermi = kinetic / mass * (3 * np.pi**2 * density * 1e-21)**(2 / 3)
confinement = kinetic / mass * (np.pi / thickness)**2
field_drop = electric_field * 0.1 / k_min           # eV over length 1/k
cubic = 1 - np.sin(k_min * edges[0]) / (k_min * edges[0])
mass_ratio = (ax / ay)**2

print("SYMMETRY COUNT")
print(f"linear terms allowed by mirrors alone: {space_mirrors.shape[1]}")
print(f"linear terms with time reversal too: {space_full.shape[1]}")
print("PLANE-WAVE TEST CRYSTAL (not computed hafnia)")
print("cell edges a, b, c:", *[f"{v:.2f}" for v in edges], "nm")
print(f"plane waves per spin (part of the model): {size}")
print(f"model spin-orbit strength: {so_strength:.1e} nm^2")
print(f"isolated doublets tested: {len(bands)}")
print(f"sign pairs of mean glide values found: {len(labels)}")
print(f"largest forbidden coefficient: {largest_forbidden:.1e} eV nm")
print(f"lowest band, coefficient of kx sigma_y: {cx:.4e} eV nm")
print(f"lowest band, coefficient of ky sigma_x: {cy:.4e} eV nm")
print("true-spin factors sx, sy, sz:",
      *[f"{v:.6f}" for v in lowest["length"]])
print("test wavevector:", *[f"{v:.3f}" for v in k_test], "1/nm")
print(f"splitting by diagonalization: {split_direct:.5e} eV")
print(f"splitting by linear formula: {split_formula:.5e} eV")
print(f"splitting at kz = 1.5 1/nm: {split_polar:.1e} eV")
print(f"splitting at kx = 1.5 1/nm: {split_side:.3e} eV")
print("reversed crystal, two coefficients:",
      f"{reversed_band['coeff'][0, 1]:.4e},",
      f"{reversed_band['coeff'][1, 0]:.4e} eV nm")
print(f"centrosymmetric crystal, largest coefficient: "
      f"{np.abs(centred['coeff']).max():.1e} eV nm")
print("VALLEY EXAMPLE (rough typical scales)")
print(f"mass: {mass:.1f} m_e")
print(f"alpha_x: {ax:.3f} eV nm = {10 * ax:.2f} eV angstrom")
print(f"alpha_y: {ay:.3f} eV nm = {10 * ay:.2f} eV angstrom")
print(f"Rashba part: {rashba:.4f} eV nm")
print(f"Dresselhaus part: {dresselhaus:.4f} eV nm")
print(f"hbar^2/(2 m_e): {kinetic:.6f} eV nm^2")
print(f"minima at kx = +/- {k_min:.4f} 1/nm")
print(f"energy of minima: {1000 * e_min:.3f} meV")
print(f"saddles at ky = +/- {k_saddle:.4f} 1/nm")
print(f"energy of saddles: {1000 * e_saddle:.3f} meV")
print(f"saddle above minimum: {1000 * (e_saddle - e_min):.3f} meV")
print(f"branch splitting at minimum: {2000 * ax * k_min:.3f} meV")
print("sample kx, ky:", *[f"{v:.2f}" for v in k_sample], "1/nm")
print(f"splitting at sample: {1000 * sample_split:.3f} meV")
print("lower-branch spin, first polar state:",
      *[f"{v:.4f}" for v in spin_up_state[:2]])
print("lower-branch spin, reversed state:",
      *[f"{v:.4f}" for v in spin_down_state[:2]])
print(f"winding, coefficients of same sign: {winding_same}")
print(f"winding, coefficients of opposite sign: {winding_opposite}")
print("NEGLECTED EFFECTS")
print(f"thermal energy at {temperature:.0f} K: {1000 * thermal:.2f} meV")
print(f"rough mobility: {mobility:.0f} cm2/Vs")
print(f"Drude hbar/tau (above kT, so only nominal): {1000 * broadening:.1f} meV")
print(f"linear term at minimum, reduction if k -> sin(ka)/a: {100*cubic:.2f} %")
print(f"mass ratio my/mx that moves minima to y: {mass_ratio:.3f}")
print(f"assumed carrier density: {density:.1e} cm^-3")
print(f"Fermi energy, parabolic estimate: {1000 * fermi:.2f} meV")
print(f"confinement energy in {thickness:.0f} nm film: "
      f"{1000 * confinement:.2f} meV")
print(f"in-plane potential drop over 1/k_min at {electric_field:.0f} MV/cm: "
      f"{1000 * field_drop:.1f} meV")
print("checks complete")
```

Output:

```
SYMMETRY COUNT
linear terms allowed by mirrors alone: 3
linear terms with time reversal too: 2
PLANE-WAVE TEST CRYSTAL (not computed hafnia)
cell edges a, b, c: 0.52 0.50 0.51 nm
plane waves per spin (part of the model): 125
model spin-orbit strength: 5.0e-04 nm^2
isolated doublets tested: 12
sign pairs of mean glide values found: 4
largest forbidden coefficient: 4.6e-14 eV nm
lowest band, coefficient of kx sigma_y: 7.2091e-04 eV nm
lowest band, coefficient of ky sigma_x: -8.8948e-04 eV nm
true-spin factors sx, sy, sz: 0.999717 0.999647 0.999903
test wavevector: 0.006 0.008 0.005 1/nm
splitting by diagonalization: 1.66548e-05 eV
splitting by linear formula: 1.66548e-05 eV
splitting at kz = 1.5 1/nm: 1.0e-13 eV
splitting at kx = 1.5 1/nm: 2.188e-03 eV
reversed crystal, two coefficients: -7.2091e-04, 8.8948e-04 eV nm
centrosymmetric crystal, largest coefficient: 1.1e-16 eV nm
VALLEY EXAMPLE (rough typical scales)
mass: 1.0 m_e
alpha_x: 0.060 eV nm = 0.60 eV angstrom
alpha_y: 0.050 eV nm = 0.50 eV angstrom
Rashba part: 0.0050 eV nm
Dresselhaus part: 0.0550 eV nm
hbar^2/(2 m_e): 0.038100 eV nm^2
minima at kx = +/- 0.7874 1/nm
energy of minima: -23.622 meV
saddles at ky = +/- 0.6562 1/nm
energy of saddles: -16.404 meV
saddle above minimum: 7.218 meV
branch splitting at minimum: 94.489 meV
sample kx, ky: 0.50 0.30 1/nm
splitting at sample: 67.082 meV
lower-branch spin, first polar state: -0.4472 -0.8944
lower-branch spin, reversed state: 0.4472 0.8944
winding, coefficients of same sign: -1
winding, coefficients of opposite sign: 1
NEGLECTED EFFECTS
thermal energy at 300 K: 25.85 meV
rough mobility: 10 cm2/Vs
Drude hbar/tau (above kT, so only nominal): 115.8 meV
linear term at minimum, reduction if k -> sin(ka)/a: 2.77 %
mass ratio my/mx that moves minima to y: 1.440
assumed carrier density: 1.0e+18 cm^-3
Fermi energy, parabolic estimate: 3.65 meV
confinement energy in 10 nm film: 3.76 meV
in-plane potential drop over 1/k_min at 1 MV/cm: 127.0 meV
checks complete
```
